# Monolayer-like optical contrast does not prove monolayer coverage: test program

```python
"""Result under test: an unresolved optical spot reads the light-weighted mean
contrast, so half bilayer + half bare mimics a full monolayer when the contrast
C(N) = (R_0 - R_N)/R_0 is linear in the layer number N.
R_N: reflectance with N layers; r: amplitude reflection; k = 2 pi / wavelength.
Lengths are in nm; time factor exp(-i omega t), so absorbing indices are n + i kappa.
Sheet and substrate values are rough, in the regime of graphene on oxidised silicon.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, linprog

WAVELENGTH = 550.0
LAYER = 0.34
N_SHEET = 2.6 + 1.3j
OXIDE = 90.0
N_OXIDE = 1.46
N_SILICON = 4.1 + 0.04j
APERTURE = 0.5
PERIOD = 4000.0
WIDE_SPOT, NARROW_SPOT = 5000.0, 1000.0
UNCERTAINTY = 0.01
k = 2 * np.pi / WAVELENGTH


def amplitude(thickness, wavelength=WAVELENGTH, n_sheet=N_SHEET,
              sin2=0.0, polarization="s"):
    """Reflection amplitude at the top surface, by summed multiple reflections."""
    wave = 2 * np.pi / wavelength
    index = np.array([1.0, n_sheet, N_OXIDE, N_SILICON], dtype=complex)
    q = np.sqrt(index**2 - sin2)
    adm = q if polarization == "s" else index**2 / q
    fresnel = (adm[:-1] - adm[1:]) / (adm[:-1] + adm[1:])
    r = fresnel[2]
    for j, depth in ((1, OXIDE), (0, thickness)):
        echo = r * np.exp(2j * wave * q[j + 1] * depth)
        r = (fresnel[j] + echo) / (1 + fresnel[j] * echo)
    return r


def reflectance(thickness, **options):
    return abs(amplitude(thickness, **options))**2


def contrast(layers, layer=LAYER, **options):
    return 1 - reflectance(layers * layer, **options) / reflectance(0.0, **options)


# Slab optics against direct integration of Maxwell's equations for Y = H/E.
def integrate_admittance(start, index, depth):
    solution = solve_ivp(lambda h, y: -1j * k * (index**2 - y**2), (0, depth),
                         np.array([start], dtype=complex), rtol=1e-10, atol=1e-12)
    return solution.y[0, -1]


y_bare = integrate_admittance(N_SILICON, N_OXIDE, OXIDE)
for layers in (0, 1, 2):
    y = y_bare if layers == 0 else integrate_admittance(y_bare, N_SHEET, layers * LAYER)
    assert abs((1 - y) / (1 + y) - amplitude(layers * LAYER)) < 1e-7

# First-order contrast per layer against the slab result for a very thin film.
r0 = amplitude(0.0)
R0 = abs(r0)**2
chi = N_SHEET**2 - 1
slope = k * LAYER * np.imag(chi * (1 + r0)**2 / r0)
thin = 1e-4
assert abs(contrast(1, layer=thin * LAYER) / thin / slope - 1) < 1e-3


# Second-order coefficient against a weak, nearly zero-thickness sheet.
def curvature(sheet_admittance):
    s = sheet_admittance
    return (-2 * np.real(s**2 * (1 + r0)**3 / (4 * r0))
            - abs(s * (1 + r0)**2 / (2 * r0))**2)


s_layer = -1j * k * LAYER * chi
weak, film = 0.02, 1e-5
n_dense = np.sqrt(1 + weak * LAYER * chi / film)
b_slab = (contrast(2, layer=film, n_sheet=n_dense) / 2
          - contrast(1, layer=film, n_sheet=n_dense))
assert abs(b_slab / curvature(weak * s_layer) - 1) < 0.01

# Main comparison, judged by the usual midpoint window for a monolayer.
C1, C2 = contrast(1), contrast(2)
half = 1 - 0.5 * (R0 + reflectance(2 * LAYER)) / R0
low, high = C1 / 2, (C1 + C2) / 2
assert low < half < high
assert abs(half - C1) < 0.1 * C1

# Coverage limits from one mean layer number, found by linear programming.
bare_limits = {}
for most in (2, 3, 4):
    numbers = np.arange(most + 1)
    rules = dict(A_eq=np.array([np.ones(most + 1), numbers]), b_eq=[1, 1],
                 bounds=(0, 1))
    bare = linprog(-(numbers == 0).astype(float), **rules)
    mono = linprog((numbers == 1).astype(float), **rules)
    assert bare.success and mono.success
    bare_limits[most] = -bare.fun
    assert abs(bare_limits[most] - (1 - 1 / most)) < 1e-8
    assert abs(mono.fun) < 1e-8

# Exact one-wavelength mimic, solved from averaged reflected power.
R1, R2 = reflectance(LAYER), reflectance(2 * LAYER)
mimic = brentq(lambda f: f * R2 + (1 - f) * R0 - R1, 0, 1)
assert abs(mimic - C1 / C2) < 1e-9
band = np.linspace(450, 650, 81)
mismatch = np.array([mimic * contrast(2, wavelength=x) - contrast(1, wavelength=x)
                     for x in band])
worst = np.argmax(abs(mismatch))
# In the weak-sheet limit the ratio is two at every wavelength.
for x in band:
    ratio = (contrast(2, layer=1e-3 * LAYER, wavelength=x)
             / contrast(1, layer=1e-3 * LAYER, wavelength=x))
    assert abs(ratio - 2) < 2e-3


# Scanned stripes: direct averaging against the harmonic series.
def scan(radius, centre):
    step = 5.0
    x = np.arange(-20000 + step / 2, 20000, step)
    weight = np.exp(-2 * x**2 / radius**2)
    bilayer = np.cos(2 * np.pi * (x + centre) / PERIOD) > 0
    share = np.sum(weight * bilayer) / np.sum(weight)
    power = np.sum(weight * np.where(bilayer, R2, R0)) / np.sum(weight)
    return 2 * share, 1 - power / R0


readings = {}
for radius in (WIDE_SPOT, NARROW_SPOT):
    m = np.arange(1, 60, 2)
    swing = 4 / np.pi * np.sum((-1.0)**((m - 1) // 2) / m
                               * np.exp(-(m * np.pi * radius / PERIOD)**2 / 2))
    on_bilayer, on_bare = scan(radius, 0.0), scan(radius, PERIOD / 2)
    assert abs(on_bilayer[0] - (1 + swing)) < 1e-4
    assert abs(on_bare[0] - (1 - swing)) < 1e-4
    assert abs(on_bilayer[1] - C2 * (1 + swing) / 2) < 1e-4
    readings[radius] = (on_bilayer, on_bare)

# Scattered light: diffraction orders of the striped reflection amplitude.
r2_fixed = amplitude(2 * LAYER) * np.exp(-2j * k * 2 * LAYER)
samples = 4096
stripe = np.where(np.arange(samples) < samples // 2, r2_fixed, r0)
orders = abs(np.fft.fft(stripe) / samples)**2
order_number = np.rint(np.fft.fftfreq(samples) * samples)
scatter = abs(r2_fixed - r0)**2 / 4
assert abs((R0 + R2) / 2 - orders[0] - scatter) < 1e-10
highest = int(APERTURE * PERIOD / WAVELENGTH)
missed = np.sum(orders[abs(order_number) > highest])
odd = np.arange(1, highest + 1, 2)
missed_formula = scatter * (1 - 8 / np.pi**2 * np.sum(1 / odd**2))
assert abs(missed / missed_formula - 1) < 1e-3

# Finite aperture (uniformly filled pupil) and finite bandwidth.
nodes, weights = np.polynomial.legendre.leggauss(24)


def aperture_power(layers):
    return sum(w / 4 * reflectance(layers * LAYER, sin2=APERTURE**2 * (u + 1) / 2,
                                   polarization=pol)
               for u, w in zip(nodes, weights) for pol in "sp")


def band_power(layers):
    return sum(w / 2 * reflectance(layers * LAYER, wavelength=WAVELENGTH + 10 * u)
               for u, w in zip(nodes, weights))


cone = [1 - aperture_power(j) / aperture_power(0) for j in (1, 2)]
broad = [1 - band_power(j) / band_power(0) for j in (1, 2)]
near_field = 2 * LAYER * abs(chi)
assert near_field < 0.01 * PERIOD / 2

print(f"wavelength {WAVELENGTH:.0f} nm; layer {LAYER:.2f} nm; oxide {OXIDE:.0f} nm")
print(f"indices: sheet {N_SHEET}, oxide {N_OXIDE}, silicon {N_SILICON}")
print(f"bare amplitude r0 = {r0.real:.4f} {r0.imag:+.4f} i")
print(f"reflectance bare, monolayer, bilayer = {R0:.5f}, {R1:.5f}, {R2:.5f}")
print(f"first-order contrast per layer = {slope:.4f}")
print(f"monolayer contrast C(1) = {C1:.4f}")
print(f"bilayer contrast C(2) = {C2:.4f}")
print(f"half bilayer, half bare contrast = {half:.4f}")
print(f"half-and-half minus monolayer = {half - C1:.4f}")
print(f"same difference relative to C(1) = {100 * (half / C1 - 1):.2f} %")
print(f"second-order sheet estimate of difference = {curvature(s_layer):.4f}")
print(f"monolayer acceptance window = {low:.4f} to {high:.4f}")
print(f"chosen contrast uncertainty = {UNCERTAINTY:.3f}")
print(f"difference / uncertainty = {abs(half - C1) / UNCERTAINTY:.2f}")
for j in (5, 10):
    print(f"C({j}) = {contrast(j):.4f}; C({j})/({j} C(1)) = {contrast(j)/(j*C1):.3f}")
for most, value in bare_limits.items():
    print(f"largest bare share, mean 1, up to {most} layers = {value:.4f}")
print(f"exact-mimic bilayer share at 550 nm = {mimic:.4f}")
print(f"largest mimic mismatch 450-650 nm = {mismatch[worst]:.5f}"
      f" at {band[worst]:.1f} nm")
print(f"stripe period = {PERIOD:.0f} nm; each stripe = {PERIOD / 2:.0f} nm")
for radius, (upper, lower) in readings.items():
    print(f"spot radius {radius:.0f} nm, bilayer centre: apparent layers"
          f" {upper[0]:.4f}, contrast {upper[1]:.4f}")
    print(f"spot radius {radius:.0f} nm, bare centre: apparent layers"
          f" {lower[0]:.4f}, contrast {lower[1]:.4f}")
print(f"numerical aperture = {APERTURE:.1f}; highest collected order = {highest}")
print(f"contrast shift, specular light only = {scatter / R0:.5f}")
print(f"contrast shift, collected orders included = {missed / R0:.5f}")
print(f"aperture-averaged C(1), C(2)/2 = {cone[0]:.4f}, {cone[1] / 2:.4f}")
print(f"20 nm bandwidth C(1), C(2)/2 = {broad[0]:.4f}, {broad[1] / 2:.4f}")
print(f"bilayer near-field length = {near_field:.2f} nm")
print("checks complete")
```

Output:

```
wavelength 550 nm; layer 0.34 nm; oxide 90 nm
indices: sheet (2.6+1.3j), oxide 1.46, silicon (4.1+0.04j)
bare amplitude r0 = 0.3102 -0.0722 i
reflectance bare, monolayer, bilayer = 0.10146, 0.08700, 0.07417
first-order contrast per layer = 0.1511
monolayer contrast C(1) = 0.1426
bilayer contrast C(2) = 0.2690
half bilayer, half bare contrast = 0.1345
half-and-half minus monolayer = -0.0081
same difference relative to C(1) = -5.65 %
second-order sheet estimate of difference = -0.0086
monolayer acceptance window = 0.0713 to 0.2058
chosen contrast uncertainty = 0.010
difference / uncertainty = 0.81
C(5) = 0.5633; C(5)/(5 C(1)) = 0.790
C(10) = 0.8289; C(10)/(10 C(1)) = 0.581
largest bare share, mean 1, up to 2 layers = 0.5000
largest bare share, mean 1, up to 3 layers = 0.6667
largest bare share, mean 1, up to 4 layers = 0.7500
exact-mimic bilayer share at 550 nm = 0.5300
largest mimic mismatch 450-650 nm = -0.00296 at 450.0 nm
stripe period = 4000 nm; each stripe = 2000 nm
spot radius 5000 nm, bilayer centre: apparent layers 1.0006, contrast 0.1346
spot radius 5000 nm, bare centre: apparent layers 0.9994, contrast 0.1344
spot radius 1000 nm, bilayer centre: apparent layers 1.9090, contrast 0.2568
spot radius 1000 nm, bare centre: apparent layers 0.0910, contrast 0.0122
numerical aperture = 0.5; highest collected order = 3
contrast shift, specular light only = 0.00643
contrast shift, collected orders included = 0.00064
aperture-averaged C(1), C(2)/2 = 0.1433, 0.1355
20 nm bandwidth C(1), C(2)/2 = 0.1424, 0.1343
bilayer near-field length = 5.37 nm
checks complete
```
